# Counting Active Interface States from a Charge-Pumping Current: a program that tests the result

```python
"""Charge pumping: does 160 pA at 1 MHz in 10 um^2 imply 1e10 active states/cm^2?

Result under test: I = q f A N, hence N = I/(q f A), where
  I = net pumping current, f = pulse frequency, A = gate area,
  N = areal density of states that pass one electron per cycle.
Also tested: the active energy width dE = -2 kT ln(sigma v n_i t_em), where
  sigma = capture cross section, v = thermal velocity, n_i = intrinsic density,
  t_em = time the gate ramp spends between threshold and flat band.
The independent road is direct integration of the trap rate equations.
Lengths are in cm, energies in eV from midgap, potentials in V, times in s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

q = const.e
eps0 = const.epsilon_0 / 100.0          # F/cm
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0

# Measured inputs of the exercise
current, freq, area = 160e-12, 1e6, 10e-8

# Rough typical silicon and device parameters
gap, doping, t_ox = 1.12, 1e17, 5e-7
sigma0, mobility, length = 1e-15, 300.0, 1e-4
v_low, v_high, ramp = -2.0, 1.0, 100e-9
barrier, mass_ratio = 3.1, 0.4
c_ox = eps_ox / t_ox
flat = 0.5 / freq - ramp                # duration of each plateau


def thermal(T):
    return const.k * T / q


def intrinsic(T):
    return 1e10 * (T / 300) ** 1.5 * np.exp(
        -gap / 2 * (1 / thermal(T) - 1 / thermal(300.0)))


def velocity(T):
    return 1e7 * np.sqrt(T / 300)


def gate_levels(T):
    """Flat-band and threshold voltage, n+ polysilicon gate on p-silicon."""
    phi = thermal(T) * np.log(doping / intrinsic(T))
    v_fb = -(gap / 2 + phi)
    q_dep = np.sqrt(2 * eps_si * q * doping * 2 * phi)
    return v_fb, v_fb + 2 * phi + q_dep / c_ox


def surface_densities(v_gate, T):
    """Electron and hole density at the surface from the MOS charge equation."""
    vt, ni = thermal(T), intrinsic(T)
    psi = np.linspace(-0.6, 1.3, 40001)
    u = psi / vt
    shape = (np.expm1(-u) + u) + (ni / doping) ** 2 * (np.expm1(u) - u)
    charge = np.sqrt(2 * q * eps_si * doping * vt * np.maximum(shape, 0))
    v_table = gate_levels(T)[0] + psi + np.sign(psi) * charge / c_ox
    surface = np.interp(v_gate, v_table, psi)
    return (ni ** 2 / doping * np.exp(surface / vt),
            doping * np.exp(-surface / vt))


def pumped(energy, t_ramp=ramp, t_flat=flat, low=v_low, high=v_high, T=300.0):
    """Net electrons and holes captured per state in one periodic cycle."""
    steps = 1500
    mid = (np.arange(steps) + 0.5) / steps
    volts = np.concatenate(([low], low + (high - low) * mid,
                            [high], high - (high - low) * mid))
    times = np.concatenate(([t_flat], np.full(steps, t_ramp / steps),
                            [t_flat], np.full(steps, t_ramp / steps)))
    n, p = surface_densities(volts, T)
    c = sigma0 * velocity(T)
    n1 = intrinsic(T) * np.exp(energy / thermal(T))
    p1 = intrinsic(T) * np.exp(-energy / thermal(T))
    filled = np.zeros_like(energy)
    for cycle in range(2):              # first cycle removes the start value
        electrons = np.zeros_like(energy)
        holes = np.zeros_like(energy)
        for ns, ps, dt in zip(n, p, times):
            rate = c * (ns + n1 + ps + p1)
            final = c * (ns + p1) / rate
            change = -np.expm1(-rate * dt)
            time_filled = final * dt + (filled - final) * change / rate
            time_empty = dt - time_filled
            electrons += c * (ns * time_empty - n1 * time_filled)
            holes += c * (ps * time_filled - p1 * time_empty)
            filled = filled + (final - filled) * change
    return electrons, holes


def emission_time(t_ramp=ramp, T=300.0):
    v_fb, v_t = gate_levels(T)
    return t_ramp * (v_t - v_fb) / (v_high - v_low)


def width_formula(t_ramp=ramp, T=300.0, sigma=sigma0):
    return -2 * thermal(T) * np.log(
        sigma * velocity(T) * intrinsic(T) * emission_time(t_ramp, T))


def width_simulated(t_ramp=ramp, T=300.0):
    grid = np.linspace(-0.55, 0.55, 441)
    electrons, holes = pumped(grid, t_ramp, 0.5 / freq - t_ramp, T=T)
    assert np.max(np.abs(electrons - holes)) < 1e-5
    return np.sum(electrons) * (grid[1] - grid[0])


# Inversion of the counting law
density = current / (q * freq * area)
states = density * area
assert abs(density / 1e10 - 1) < 0.005

# Forward test: current of 1000 near-midgap states from the rate equations
traps = np.linspace(-0.20, 0.20, 1000)
current_sim = q * freq * np.sum(pumped(traps)[0])
assert abs(current_sim / current - 1) < 0.01   # slight emission near +-0.2 eV
current_half = q * freq / 2 * np.sum(pumped(traps, t_flat=1 / freq - ramp)[0])
assert abs(current_half / current_sim - 0.5) < 0.002

# Both inversion and accumulation are needed
midgap = np.array([0.0])
full_swing = pumped(midgap)[0][0]
only_inv = pumped(midgap, low=0.5, high=1.0)[0][0]
only_acc = pumped(midgap, low=-2.0, high=-1.5)[0][0]
assert abs(full_swing - 1) < 0.01
assert abs(only_inv) < 0.01 and abs(only_acc) < 0.01

# Active energy width; each sharp edge of the formula is good to about kT
hot = 398.0
vt = thermal(300.0)
w_form, w_sim = width_formula(), width_simulated()
w_fast_form, w_fast_sim = width_formula(10e-9), width_simulated(10e-9)
w_hot_form, w_hot_sim = width_formula(T=hot), width_simulated(T=hot)
assert abs(w_form - w_sim) < 2 * vt
assert abs(w_fast_form - w_fast_sim) < 2 * vt
assert abs(w_hot_form - w_hot_sim) < 2 * thermal(hot)
assert abs((w_fast_form - w_form) - (w_fast_sim - w_sim)) < vt

# Emptying of the channel by diffusion to source and drain
diffusion = mobility * vt
t_empty = length ** 2 / (np.pi ** 2 * diffusion)
cells = 400
h = length / cells
slowest = eigh_tridiagonal(np.full(cells - 1, 2 * diffusion / h ** 2),
                           np.full(cells - 2, -diffusion / h ** 2),
                           eigvals_only=True, select='i',
                           select_range=(0, 0))[0]
assert abs(slowest * t_empty - 1) < 1e-3
length_slow = np.pi * np.sqrt(diffusion * emission_time())
assert t_empty < 0.1 * emission_time()

# Gate tunnelling at the base level: sheet charge x attempt rate x WKB factor
v_fb, v_t = gate_levels(300.0)
field = (v_fb - v_low) / t_ox           # surface potential neglected, V/cm
attempt = 0.1 * q / const.h             # rate for a 0.1 eV electron, rough


def kappa(height):
    """Decay constant in the oxide, 1/cm."""
    return np.sqrt(2 * mass_ratio * const.m_e * height * q) / const.hbar / 100


def gate_leak(thickness):
    action = quad(lambda x: kappa(barrier - field * x), 0, thickness)[0]
    return (eps_ox * field * attempt * np.exp(-2 * action)
            * area * flat * freq)


leak_5, leak_2 = gate_leak(t_ox), gate_leak(2e-7)
assert leak_5 < 1e-6 * current

# Capture in inversion and reach into the oxide
n_top = surface_densities(np.array([v_high]), 300.0)[0][0]
t_capture = 1 / (sigma0 * velocity(300.0) * n_top)
assert t_capture < 1e-3 * flat
depth = np.log(flat / t_capture) / (2 * kappa(barrier))

print(f"Pumping current: {current*1e12:.0f} pA")
print(f"Frequency: {freq/1e6:.0f} MHz")
print(f"Gate area: {area*1e8:.0f} um2 = {area:.1e} cm2")
print(f"Elementary charge: {q:.4e} C")
print(f"Charge per cycle: {current/freq:.3e} C")
print(f"Current of one state, q f: {q*freq*1e12:.4f} pA")
print(f"Active states in device: {states:.1f}")
print(f"Active state density N: {density:.3e} cm^-2")
print(f"N if area misread as (10 um)^2: {current/(q*freq*1e-6):.3e} cm^-2")
print(f"Simulated current, 1000 states, 1 MHz: {current_sim*1e12:.2f} pA")
print(f"Simulated current, 1000 states, 0.5 MHz: {current_half*1e12:.2f} pA")
print(f"Electrons per cycle, midgap state, full swing: {full_swing:.5f}")
print(f"Same, pulse +0.5 to +1.0 V (inversion only): {only_inv:.1e}")
print(f"Same, pulse -2.0 to -1.5 V (accumulation only): {only_acc:.1e}")
print(f"Oxide thickness: {t_ox*1e7:.0f} nm; doping: {doping:.0e} cm^-3")
print(f"Channel length: {length*1e4:.0f} um")
print(f"Pulse base, top: {v_low:.1f}, {v_high:.1f} V")
print(f"Ramp, plateau: {ramp*1e9:.0f}, {flat*1e9:.0f} ns")
print(f"Cross section: {sigma0:.0e} cm2; velocity: {velocity(300.0):.0e} cm/s")
print(f"Intrinsic density at 300 K: {intrinsic(300.0):.0e} cm^-3")
print(f"kT at 300 K: {vt:.5f} eV")
print(f"Flat-band, threshold voltage: {v_fb:.3f}, {v_t:.3f} V")
print(f"Emission time: {emission_time()*1e9:.1f} ns")
print(f"Active width, formula: {w_form:.3f} eV; simulated: {w_sim:.3f} eV")
print(f"Width, 10 ns ramps: {w_fast_form:.3f} eV; sim.: {w_fast_sim:.3f} eV")
print(f"Mean D_it = N/width (formula): {density/w_form:.2e} cm^-2 eV^-1")
print(f"Width for cross section 1e-16 cm2: {width_formula(sigma=1e-16):.3f} eV")
print(f"Width at {hot:.0f} K: {w_hot_form:.3f} eV; sim.: {w_hot_sim:.3f} eV")
print(f"Current ratio 398 K/300 K, same D_it and gap, sim.: {w_hot_sim/w_sim:.2f}")
print(f"Spread of state number, 1/sqrt(number): {100/np.sqrt(states):.1f} %")
print(f"Mobility: {mobility:.0f} cm2/Vs")
print(f"Channel emptying time constant: {t_empty*1e9:.3f} ns")
print(f"Length where this time constant equals the emission time: {length_slow*1e4:.0f} um")
print(f"Oxide barrier: {barrier:.1f} eV; tunnelling mass: {mass_ratio:.1f} m_e")
print(f"Oxide field at pulse base, silicon band bending neglected: {field/1e6:.2f} MV/cm")
print(f"Gate leakage estimate, 5 nm oxide: {leak_5*1e12:.0e} pA")
print(f"Gate leakage estimate, 2 nm, same field: {leak_2*1e12:.0e} pA")
print(f"Surface electron density at pulse top: {n_top:.1e} cm^-3")
print(f"Electron capture time at pulse top: {t_capture*1e12:.1f} ps")
print(f"Oxide depth where electron capture time equals the plateau: {depth*1e7:.1f} nm")
print("finished without a failed check")
```

Printed output:

```
Pumping current: 160 pA
Frequency: 1 MHz
Gate area: 10 um2 = 1.0e-07 cm2
Elementary charge: 1.6022e-19 C
Charge per cycle: 1.600e-16 C
Current of one state, q f: 0.1602 pA
Active states in device: 998.6
Active state density N: 9.986e+09 cm^-2
N if area misread as (10 um)^2: 9.986e+08 cm^-2
Simulated current, 1000 states, 1 MHz: 160.06 pA
Simulated current, 1000 states, 0.5 MHz: 80.03 pA
Electrons per cycle, midgap state, full swing: 0.99999
Same, pulse +0.5 to +1.0 V (inversion only): -1.9e-12
Same, pulse -2.0 to -1.5 V (accumulation only): 5.9e-22
Oxide thickness: 5 nm; doping: 1e+17 cm^-3
Channel length: 1 um
Pulse base, top: -2.0, 1.0 V
Ramp, plateau: 100, 400 ns
Cross section: 1e-15 cm2; velocity: 1e+07 cm/s
Intrinsic density at 300 K: 1e+10 cm^-3
kT at 300 K: 0.02585 eV
Flat-band, threshold voltage: -0.977, 0.098 V
Emission time: 35.8 ns
Active width, formula: 0.648 eV; simulated: 0.622 eV
Width, 10 ns ramps: 0.767 eV; sim.: 0.732 eV
Mean D_it = N/width (formula): 1.54e+10 cm^-2 eV^-1
Width for cross section 1e-16 cm2: 0.767 eV
Width at 398 K: 0.465 eV; sim.: 0.436 eV
Current ratio 398 K/300 K, same D_it and gap, sim.: 0.70
Spread of state number, 1/sqrt(number): 3.2 %
Mobility: 300 cm2/Vs
Channel emptying time constant: 0.131 ns
Length where this time constant equals the emission time: 17 um
Oxide barrier: 3.1 eV; tunnelling mass: 0.4 m_e
Oxide field at pulse base, silicon band bending neglected: 2.05 MV/cm
Gate leakage estimate, 5 nm oxide: 2e-11 pA
Gate leakage estimate, 2 nm, same field: 2e+02 pA
Surface electron density at pulse top: 5.0e+19 cm^-3
Electron capture time at pulse top: 2.0 ps
Oxide depth where electron capture time equals the plateau: 1.1 nm
finished without a failed check
```
